A Per-Metal Correction Joining GGA Metals and GGA+U Oxides

**Data and conventions**

A metal M forms the oxides MO, M3O4, M2O3 and MO2. The energy of the metal is computed with a GGA functional, those of the oxides with GGA+U, using one value of U throughout. The O2 energy has already been corrected independently, for example with oxides of metals that need no U.

For an oxide M_aO_b, let r = b/a. Let g be the uncorrected formation energy per metal atom, and g_exp the corresponding measured enthalpy:

MO: r = 1, g_exp = −4.00 eV, g = −2.28 eV
M3O4: r = 4/3, g_exp = −4.80 eV, g = −3.14 eV
M2O3: r = 3/2, g_exp = −5.00 eV, g = −3.32 eV
MO2: r = 2, g_exp = −5.40 eV, g = −3.74 eV

The values of g_exp are round numbers of the rough size found for manganese oxides, and here they play the part of measurements. The values of g are chosen model inputs, not computed energies of manganese oxides.

The chemical potentials μ_M and μ_O are measured from the metal and from half an O2 molecule at its 298 K enthalpy. Phases are stoichiometric, and measured 298 K enthalpies stand in for static energies. Energies are in eV.

**Part (a). Suppose that the +U error is a constant c per metal atom. Which reactions determine c, and what is its least-squares value?**

*Answer.* The corrected energy of a +U cell with n metal atoms is E − nc. Let reaction j carry ν_j metal atoms from the GGA metal into +U oxides. Its corrected energy is the raw energy minus ν_j c. With e_j the raw reaction energy minus the measured one,

e_j = ν_j c + residual.

A reaction between oxides has equal numbers of metal atoms on both sides, all in +U cells. Then ν_j = 0 and c cancels. Such a reaction tests the differences between oxides and, if it takes up or releases O2, the oxygen reference, but by itself it cannot fix c.

For residuals with covariance matrix C, minimize

S(c) = (e − νc)ᵀ C⁻¹ (e − νc).

Since C is symmetric, dS/dc = −2νᵀC⁻¹(e − νc). Setting this to zero gives

c = νᵀC⁻¹e / (νᵀC⁻¹ν).

For the four formation reactions, ν_j = a_j and e_j = a_j(g_j − g_exp,j). If the errors are independent with the same standard deviation s per metal atom, C is diagonal with elements a_j²s². The factors a_j² cancel in each term, leaving the plain mean of g − g_exp:

c = (1.72 + 1.66 + 1.68 + 1.66)/4 = 1.68 eV.

The scatter gives a standard error of 0.014 eV. Leaving out one oxide at a time gives values from 1.667 to 1.687 eV.

**Part (b). The same data are rewritten as the chain M → MO → M3O4 → M2O3 → MO2. Does the fit change?**

*Answer.* The reactions are

M + ½O2 → MO
3MO + ½O2 → M3O4
2M3O4 + ½O2 → 3M2O3
M2O3 + ½O2 → 2MO2.

Their metal transfers are ν = (1, 0, 0, 0). An unweighted fit therefore uses the first reaction alone and returns 1.72 eV, the error of MO.

The new reactions are combinations of the old ones, e′ = Be and ν′ = Bν, with B invertible. Their errors are correlated, with C′ = BCBᵀ. Hence

ν′ᵀC′⁻¹e′ = νᵀBᵀ(Bᵀ)⁻¹C⁻¹B⁻¹Be = νᵀC⁻¹e,

and the denominator is unchanged in the same way. With the full covariance the chain again gives 1.68 eV. The oxide reactions then matter through the correlations, although their own ν_j vanish. Only the second reaction shares MO with the first: C′₁₂ = −3s², while C′₁₃ = C′₁₄ = 0. The third and fourth reactions act through the second, and if the second is left out, the fit returns 1.72 eV even with the covariance.

**Part (c). Could part of the error belong to oxygen?**

*Answer.* Allow an error ε per oxygen atom:

g − g_exp = c′ + rε + residual.

The fit gives c′ = 1.755 eV and ε = −0.051 ± 0.032 eV. Four data points and two parameters leave two degrees of freedom, so this ε is not resolved from zero. Keeping the independent oxygen correction is reasonable here. A clear trend of the error with r would be a reason to re-examine it, or to doubt that one constant serves all oxidation states.

**Part (d). Derive the limits of the oxides in μ_O. Which of them depend on c?**

*Answer.* Keep one metal atom and let oxygen exchange with its reservoir. The grand potential per metal atom, relative to the metal, is

φ_i = g_i − c − r_i μ_O for an oxide, φ = 0 for the metal.

The phase with the lowest φ is stable. Two oxides coexist when φ_i = φ_j:

g_i − c − r_i μ_O = g_j − c − r_j μ_O.

The constant c cancels, and therefore

μ_ij = (g_j − g_i)/(r_j − r_i).

For the neighbouring oxides this gives

MO/M3O4: (−3.14 + 2.28)/(1/3) = −2.58 eV
M3O4/M2O3: (−3.32 + 3.14)/(1/6) = −1.08 eV
M2O3/MO2: (−3.74 + 3.32)/(1/2) = −0.84 eV.

The first is a limit of a stable phase only if MO is itself stable, which part (e) decides.

The metal is stable as long as every φ_i ≥ 0, which means μ_O ≤ (g_i − c)/r_i for every oxide. Its upper limit is therefore

μ_edge(c) = min over i of (g_i − c)/r_i.

Geometrically, c lowers all the oxide lines together while the metal line stays fixed. Crossings between oxide lines keep their μ_O, and crossings with the metal move.

**Part (e). Find the values of c for which MO exists, and the shift of the metal limit caused by the fitted correction.**

*Answer.* MO must lie below the metal, μ_O ≥ (g_1 − c)/r_1, and below each higher oxide, μ_O ≤ μ_1j. These conditions leave a window of finite width if

c > c* = g_1 − r_1 min over j of μ_1j.

The candidates μ_1j are −2.58 eV for M3O4, −1.04/0.5 = −2.08 eV for M2O3 and −1.46/1 = −1.46 eV for MO2. The lowest belongs to M3O4, so

c* = −2.28 + 2.58 = 0.30 eV.

The reaction energy shows why. For 4MO → M3O4 + M, one metal atom returns from a +U oxide to the GGA metal:

ΔE = 3(−3.14 − c) − 4(−2.28 − c) = −0.30 eV + c.

Without correction the reaction runs downhill and MO is missing from the diagram. With c = 1.68 eV it costs 1.38 eV, and MO is stable.

The metal limit follows in two stages. For 0 ≤ c ≤ 0.30 eV, the oxide in contact with the metal is M3O4:

μ_edge = (−3.14 − c)/(4/3) = −2.355 eV − 0.75c.

This reaches −2.58 eV at c = 0.30 eV. From there on MO touches the metal, and

μ_edge = −2.28 eV − c,

which gives −3.96 eV at the fitted c. The shift is

−0.75 × 0.30 − (1.68 − 0.30) = −0.225 − 1.38 = −1.605 eV.

It is not −c/r_1 = −1.68 eV, because the phase touching the metal changes on the way.

The windows in μ_O are, before and after correction:

MO: absent; −3.96 to −2.58 eV
M3O4: −2.355 to −1.08 eV; −2.58 to −1.08 eV
M2O3: −1.08 to −0.84 eV in both cases
MO2: −0.84 to 0 eV in both cases.

The upper end 0 eV is the chosen oxygen reference, not a phase boundary. The value of μ_O in real oxygen gas depends on temperature and pressure, as part (h) shows.

**Part (f). How accurate are the corrected limits relative to those from g_exp?**

*Answer.* Write Δ_i = g_i − g_exp,i. Subtracting the two expressions for an oxide/oxide limit gives

μ_ij − μ_ij,exp = (Δ_j − Δ_i)/(r_j − r_i).

The three errors are −0.06/(1/3) = −0.18 eV, 0.02/(1/6) = 0.12 eV and −0.02/(1/2) = −0.04 eV. Small residuals are amplified when neighbouring oxides differ little in composition. No choice of c can repair them.

An oxygen correction replaces g_i by g_i − r_i ε, which moves every oxide/oxide limit by −ε. Such a common shift cannot remove errors of both signs.

The narrow M2O3 window is especially sensitive. If g of M2O3 alone rises by δ, its lower limit rises by 6δ and its upper limit falls by 2δ. The width of 0.24 eV closes at δ = 0.24/8 = 0.03 eV per metal atom, which is comparable with the residuals of this fit.

At the metal limit, the corrected −3.96 eV lies 0.04 eV above the reference value of −4.00 eV. The joint fit of part (c) would give −3.98 eV. The large shift found in part (e) is therefore robust against these two changes.

**Part (g). How must the correction enter vacancy energies in MO?**

*Answer.* Take a host cell with N metal atoms and neutral vacancies. Let D_M be the raw metal-vacancy energy at μ_M = 0, and D_O the raw oxygen-vacancy energy at μ_O = 0. The defect cell of a metal vacancy has N − 1 metal atoms, so

E(V_M) = D_M − (N − 1)c + Nc + μ_M = D_M + c + μ_M.

Equilibrium with MO requires μ_M = g_1 − c − r_1 μ_O, hence

E(V_M) = D_M + g_1 − r_1 μ_O.

At fixed μ_O the correction cancels. With the model value D_M = 1.00 eV, the oxygen-rich limit μ_O = −2.58 eV gives

E(V_M) = 1.00 − 2.28 + 2.58 = 1.30 eV.

At the metal-rich limit μ_M = 0, and the energy is 1.00 + 1.68 = 2.68 eV.

If both cells are given the same correction Nc, the term +c is lost. (The output labels this case "defect cell uncorrected"; the defect cell there carries Nc instead of (N − 1)c.) The oxygen-rich value becomes 1.30 − 1.68 = −0.38 eV, which falsely predicts that vacancies form spontaneously.

An oxygen vacancy leaves N unchanged, so E(V_O) = D_O + μ_O. With the model value D_O = 6.50 eV, this is 2.54 eV at the corrected metal limit. Inserting the uncorrected limit would give 4.145 eV. At 1000 K, for dilute neutral vacancies with equal prefactors, the difference of 1.605 eV changes the concentration by a factor of about 10⁸. For charged vacancies, the Fermi level must also be found from charge neutrality.

**Part (h). Convert the metal limits to oxygen pressures at 1000 K, and judge the result for a manganese-like oxide.**

*Answer.* For an ideal gas, G(T, p) = G(T, 1 bar) + kT ln(p/bar) per O2 molecule. One oxygen atom carries half of this:

μ_O(T, p) = μ_O(T, 1 bar) + ½kT ln(p/bar).

The standard term is μ_O(T, 1 bar) = ½[G(T, 1 bar) − H(298 K)]. With molecular mass m, bond length d, rotational constant B = ħ²/(2I), I = md²/4, and vibrational quantum w,

G = −kT ln[(2πmkT/h²)^(3/2) (kT/p) (kT/2B) 3] + w/2 + kT ln(1 − e^(−w/kT))

H = (7/2)kT + w/2 + w/(e^(w/kT) − 1).

The factor 3 counts the spin states of the triplet. The 2 beside B arises because only odd rotational levels occur: exchanging the two spin-zero nuclei must leave the total wavefunction unchanged, and the electronic ground state of O2 changes sign under this exchange. With the rough inputs d = 0.121 nm and w corresponding to 1580 cm⁻¹, μ_O(1000 K, 1 bar) = −1.144 eV. Solving for the pressure,

log₁₀(p/bar) = 2(μ_edge + 1.144 eV)/(kT ln 10).

The raw limit gives −12.2 and the corrected one −28.4, a change of about 16 decades. The raw value, about 6×10⁻¹⁰ mbar, lies in the ultra-high-vacuum range. The corrected value corresponds to far less than one molecule per cubic centimetre and is best read as a label for a chemical potential, which a reacting gas mixture can impose.

The largest neglected terms considered here come from the solids at high temperature. With F and U the harmonic free and internal energies of one mode, three oxygen modes of roughly 50 meV contribute 3[F(1000 K) − U(298 K)] ≈ −0.24 eV per oxygen atom. Spin disorder of an M²⁺ ion with S = 5/2, as in MnO, contributes up to −kT ln 6 = −0.154 eV per metal atom; disordered moments in the metal would offset part of this. If the vibrations of the metal atoms contribute equally in metal and oxide, these two terms together lower log₁₀ p at the M/MO limit by up to about 4 for these inputs, to about −32. Mode energies from 40 to 70 meV move this value between about −33 and −31.6. The vibrational estimate per oxygen atom is the same for M/M3O4, so it cancels from the shift between the two limits. The spin term does not cancel: with one S = 5/2 and two S = 2 ions, as in Mn3O4, it is at most −0.108 eV per oxygen atom in M3O4 against −0.154 eV in MO, a difference of about 0.5 decade.

Replacing static energies by 298 K enthalpies costs about 0.006 eV per oxygen atom in the same mode estimate, because the solid and gas terms nearly cancel. The value depends on the mode energy, from −0.002 eV at 40 meV to 0.026 eV at 70 meV. Real oxides can also be nonstoichiometric, which this estimate does not cover.

For an actual material, c must be refitted for the functional, the value of U and the pseudopotentials in use. The value 1.68 eV belongs to the model data. The numerical output below lists the fits, windows and vacancy energies.

Numbers as computed

```
Per metal atom: measured, raw, error, corrected (eV)
 MO     -4.00  -2.28   1.72  -3.96
 M3O4   -4.80  -3.14   1.66  -4.82
 M2O3   -5.00  -3.32   1.68  -5.00
 MO2    -5.40  -3.74   1.66  -5.42
Correction c = 1.680 eV per metal, std error 0.014 eV
Leave-one-out c: 1.667 to 1.687 eV
c without MO in the fit: 1.667 eV
Metal atoms moved in chain reactions: [1 0 0 0]
Chain fit, no covariance: 1.720 eV
Chain fit, full covariance: 1.680 eV
Joint fit: metal term 1.755 eV per metal
Joint fit: O term -0.051 +- 0.032 eV per O
Metal limit with joint fit: -3.983 eV
Windows of xO, raw:
 MO    not stable
 M3O4  -2.355 to -1.080 eV
 M2O3  -1.080 to -0.840 eV
 MO2   -0.840 to 0.000 eV
Windows of xO, corrected:
 MO    -3.960 to -2.580 eV
 M3O4  -2.580 to -1.080 eV
 M2O3  -1.080 to -0.840 eV
 MO2   -0.840 to 0.000 eV
Windows of xO, measured enthalpies:
 MO    -4.000 to -2.400 eV
 M3O4  -2.400 to -1.200 eV
 M2O3  -1.200 to -0.800 eV
 MO2   -0.800 to 0.000 eV
Oxide/oxide limit errors (eV): [-0.18  0.12 -0.04]
Smallest c at which MO exists: 0.300 eV
Width of corrected MO window: 1.380 eV
Metal limit raw: -2.355 eV
Metal limit corrected: -3.960 eV
Shift of metal limit: -1.605 eV
Inputs: vacancy D_M = 1.00 eV, D_O = 6.50 eV
V_M at O-rich limit: 1.300 eV
V_M at metal-rich limit: 2.680 eV
V_M O-rich, defect cell uncorrected: -0.380 eV
V_O at corrected metal limit: 2.540 eV
V_O at raw metal limit: 4.145 eV
log10 ratio of V_O at 1000 K: 8.09
O2 inputs: 0.121 nm, 1580 cm^-1
xO at 1000 K and 1 bar: -1.144 eV
log10(p/bar) at raw metal limit: -12.2
log10(p/bar) at corrected metal limit: -28.4
Neglected: O mode input 50 meV, spin 2.5
Neglected O vibrations at 1000 K: -0.237 eV per O
Neglected spin disorder, upper size: -0.154 eV per M
Both together on M/MO log10 p: -3.9
298 K enthalpy minus static energy: 0.006 eV per O
```
